\section*{The peak condition for first-order thermally stimulated current, part 2}

Trapped holes escape by thermal emission over a barrier $E$ while an oxide is heated as $T=T_0+\beta t$. Their current peaks at $T_m$. Temperatures are in K, $\beta$ in K/s, the attempt rate $\nu$ in s$^{-1}$ and $E$ in eV; $k$ is the Boltzmann constant and $q>0$ the elementary charge.

The traps form a sheet at distance $d$ from the silicon, in an oxide of thickness $L$ and area $A$. Per unit area, $N_t$ sites hold $n$ holes, initially $n_0$. The model assumes one discrete level, constant $E$ and $\nu$, a fixed oxide voltage $V$ and no background current. Holes are emitted at the rate $e(T)=\nu e^{-E/kT}$ and drift to the negative gate. Without retrapping,
\begin{equation}
\frac{dn}{dt}=-e(T)\,n .
\label{balance}
\end{equation}
\begin{equation}
I=qA\,\frac{L-d}{L}\,e(T)\,n .
\label{current}
\end{equation}

For a general rate $e(T)$, a stationary current requires $d\ln e/dT=e/\beta$. For the rate above this gives
\begin{equation}
\boxed{\;\frac{\beta E}{kT_m^{2}}=\nu\,e^{-E/kT_m}\;}
\label{peak}
\end{equation}
or, with $x=E/(kT_m)$,
\begin{equation}
e(T_m)=\frac{\beta x}{T_m},\qquad x\,e^x=\frac{\nu T_m}{\beta},\qquad x^2e^x=\frac{\nu E}{k\beta}.
\label{recall}
\end{equation}

With retrapping, the escaping flux, equal to $-dn/dt$, is
\begin{equation}
\frac{p}{\tau}=\frac{e\,n}{1+c\tau(N_t-n)}
=\frac{e\,n}{1+r(1-f)},\qquad f=\frac{n}{N_t},\quad r=c\tau N_t .
\label{escape}
\end{equation}
Here $p$ is the density per unit area of free holes near the traps, $\tau$ their sweep-out time and $c$ the capture coefficient. Retrapping is negligible for $r\ll1$.

A sheet of charge $\rho$ per unit area at distance $y$ from the silicon, in an oxide of permittivity $\varepsilon$, gives the fields $F_1$ on its silicon side and $F_2$ on its gate side, positive towards the gate:
\begin{equation}
F_2=\frac{V}{L}+\frac{\rho y}{\varepsilon L},\qquad
F_1=\frac{V}{L}-\frac{\rho(L-y)}{\varepsilon L}.
\label{fields}
\end{equation}

The peak formula was also tested by integrating \eqref{balance} numerically for four test traps.

\subsection{Charge left at the peak, height and width}

\paragraph{Lemma 4.} For a ramp that starts cold enough for emission near $T_0$ to be negligible, the fraction left at the peak is
\begin{equation}
\frac{n(T_m)}{n_0}=e^{-S},\quad S=x\,e^xE_2(x),\quad
E_2(x)=\int_1^\infty\frac{e^{-xs}}{s^2}\,ds .
\label{fraction}
\end{equation}
Moreover, $1-2/x<S<1-2/x+6/x^2$.

\paragraph{Proof.} In $\int_0^Te^{-E/kT'}dT'$ put $T'=T/s$. Then $dT'=-T\,ds/s^2$, the limits $T'=0$ and $T'=T$ become $s=\infty$ and $s=1$, and the integral is $T\,E_2(E/kT)$. The exponent in $n/n_0$ at the peak is therefore $-(\nu T_m/\beta)E_2(x)$, apart from the part below $T_0$. By \eqref{recall} the prefactor is $xe^x$, which gives \eqref{fraction}. With $s=1+z/x$,
\begin{equation}
S=x\int_1^\infty\frac{e^{-x(s-1)}}{s^2}\,ds=\int_0^\infty\frac{e^{-z}}{(1+z/x)^2}\,dz .
\end{equation}
For $w>0$, Taylor's theorem gives $1-2w<(1+w)^{-2}<1-2w+3w^2$, because the second derivative of $(1+w)^{-2}$ is positive and the third is negative. Inserting $w=z/x$ and using $\int_0^\infty ze^{-z}dz=1$ and $\int_0^\infty z^2e^{-z}dz=2$ yields the bounds. $\square$

For large $x$ the remaining fraction tends to $1/e=0.368$. The height of the peak follows from the current formula and \eqref{recall}:
\begin{equation}
I_m=qAn_0\,\frac{L-d}{L}\,\frac{\beta x}{T_m}\,e^{-S}.
\label{height}
\end{equation}
Since $e\,n\,dt=-dn$, the time integral of the current over a complete ramp is the charge $Q=qAn_0(L-d)/L$.

The width is found to leading order in $1/x$. Write $T=T_m+(T_m/x)y$. For $y$ of order one, $E/kT\approx x-y$, so $e(T)\approx e(T_m)e^y$. The integral of $e/\beta$ up to $T$ is then $e(T_m)T_m/(\beta x)\,e^y=e^y$, and
\begin{equation}
\frac{I}{I_m}\approx\exp\left(1+y-e^y\right).
\label{shape}
\end{equation}
This is one half at $y=-1.46$ and $y=0.99$. The full width at half maximum is about $2.45\,T_m/x$, and the low-temperature side is the longer one.

\subsection{Sensitivity, and two heating rates}

\paragraph{Proposition 1.} At fixed $E$ and $\nu$, and at fixed $\nu$ and $\beta$, respectively,
\begin{equation}
\frac{dT_m}{d\ln\beta}=\frac{T_m}{x+2},\qquad
\frac{dT_m}{dE}=\frac{T_m}{E}\,\frac{x+1}{x+2}.
\label{sens}
\end{equation}

\paragraph{Proof.} The logarithm of the last relation in \eqref{recall} is $2\ln x+x=\ln\nu+\ln E-\ln k-\ln\beta$. The differential of the left side is $(2/x+1)dx=(x+2)\,d\ln x$. At fixed $E$ and $\nu$ this equals $-d\ln\beta$, while $T_m=E/(kx)$ gives $d\ln T_m=-d\ln x$; the first result follows. At fixed $\nu$ and $\beta$, $(x+2)\,d\ln x=d\ln E$ and
\begin{equation}
d\ln T_m=d\ln E-d\ln x=\left(1-\frac1{x+2}\right)d\ln E ,
\end{equation}
which is the second. $\square$

A single peak gives $E$ only if $\nu$ is known. At fixed $T_m$ and $\beta$, the relation $\ln x+x=\ln(\nu T_m/\beta)$ gives $(1/x+1)dx=d\ln\nu$, so that
\begin{equation}
dE=kT_m\,dx=kT_m\,\frac{x}{x+1}\,d\ln\nu .
\label{dnu}
\end{equation}

Two ramps on the same trap remove this need. Let $\beta_1,\beta_2$ give peaks at $T_1,T_2$. Dividing the peak condition for the second ramp by that for the first cancels $\nu$ and $E/k$ outside the exponents:
\begin{equation}
\frac{\beta_2T_1^2}{\beta_1T_2^2}=\exp\left[\frac Ek\left(\frac1{T_1}-\frac1{T_2}\right)\right].
\end{equation}
Taking the logarithm and using $1/T_1-1/T_2=(T_2-T_1)/(T_1T_2)$ gives
\begin{equation}
E=\frac{kT_1T_2}{T_2-T_1}\,\ln\frac{\beta_2T_1^2}{\beta_1T_2^2}.
\label{tworates}
\end{equation}

\subsection{What changes with retrapping}

\paragraph{Proposition 2.} If $r$ is not small, the peak condition becomes
\begin{equation}
\frac{\beta E}{kT_m^2}=e(T_m)\,\frac{1+r}{D^2},\qquad D=1+r\,[1-f(T_m)].
\label{retrap}
\end{equation}

\paragraph{Proof.} The escaping flux is $en/D$, so $df/dT=-ef/(\beta D)$ and $\ln I$ is a constant plus $\ln e+\ln f-\ln D$. Since $dD/dT=-r\,df/dT$,
\begin{equation}
\frac{d\ln I}{dT}=\frac{E}{kT^2}+\frac{df}{dT}\left(\frac1f+\frac rD\right)
=\frac{E}{kT^2}-\frac{e}{\beta D}\,\frac{D+rf}{D}.
\end{equation}
Here $D+rf=1+r$. Setting the slope to zero gives \eqref{retrap}. $\square$

The occupation $f$ now appears, so the peak in general moves with the initial filling. For $f\ll1$, however, $D\approx1+r$ and \eqref{retrap} has the first-order form with $\nu$ replaced by $\nu/(1+r)$. A peak that stays fixed when a small filling is varied therefore does not prove that retrapping is weak; the filling must be varied up to a sizeable fraction of the sites.

\subsection{Worked example: holes in a gate oxide}

The parameters are rough typical values for trapped holes in a thick SiO$_2$ gate oxide: $E=1.40$ eV, $\nu=10^{13}$ s$^{-1}$, $\beta=0.10$ K/s and $T_0=300$ K. The oxide has $L=50$ nm and $A=0.01$ cm$^2$, the field is 1.0 MV/cm, and $n_0=3\times10^{11}$ cm$^{-2}$ holes sit at $d=8$ nm.

With $k=8.617\times10^{-5}$ eV/K,
\begin{equation}
\frac{\nu E}{k\beta}=\frac{10^{13}\times1.40}{8.617\times10^{-5}\times0.10}=1.625\times10^{18},
\end{equation}
whose logarithm is 41.93. The solution of $x=41.93-2\ln x$ is $x=34.83$, and
\begin{equation}
T_m=\frac{1.40}{8.6173\times10^{-5}\times34.831}\ \mathrm{K}=466.4\ \mathrm{K}\quad(193\,^\circ\mathrm{C}).
\end{equation}
The simulated trap balance gives the same value, also when the initial filling is reduced to 10\,\%. The interval $T_m/x$ is 13.4 K, which the ramp crosses in 134 s, and $e(T_m)=7.47\times10^{-3}$ s$^{-1}$ is the inverse of this time.

The bounds of Lemma 4 are $0.943<S<0.948$, and the remaining fraction is 0.388. The geometric factor is $42/50=0.84$, the collected charge is
\begin{equation}
Q=1.602\times10^{-19}\times0.01\times3\times10^{11}\times0.84\ \mathrm{C}=404\ \mathrm{pC},
\end{equation}
and the peak current is $404\ \mathrm{pC}\times7.47\times10^{-3}\ \mathrm{s}^{-1}\times0.388=1.17$ pA. The computed full width is 31.5 K; the leading-order estimate $2.45\times13.4$ K $=32.8$ K is 4\,\% larger.

Equation \eqref{sens} gives $dT_m/dE=324$ K/eV, so a thermometer error of 1 K means about 3 meV in $E$. The attempt rate matters more: if $\nu$ is taken ten times larger, the same peak yields 1.49 eV. A second ramp at 1.0 K/s peaks at 497.48 K, and \eqref{tworates} gives
\begin{equation}
E=8.617\times10^{-5}\,\frac{466.44\times497.48}{31.05}\,
\ln\frac{10\times466.44^2}{497.48^2}\ \mathrm{eV}=1.40\ \mathrm{eV}.
\end{equation}
The price is the small difference in the denominator. An error of 1 K in one of the two peak temperatures changes $E$ by 3 to 4\,\%, or 0.04 to 0.05 eV.

In this model the mean emission time is $3.3\times10^{10}$ s at 300 K, about a thousand years, and $5.3\times10^4$ s at 398 K, about 15 hours. These times hold for the stated $E$ and $\nu$. Since the time is $e^{E/kT}/\nu$, an error in $E$ enters exponentially, while an error in $\nu$ at fixed $E$ enters as a factor. If $E$ is itself read from the peak with an assumed $\nu$, the two errors are linked: a value of $\nu$ ten times too large gives 1.49 eV, and the time at 300 K then comes out about three times too long.

\subsection{How far the assumptions carry}

\paragraph{Field-assisted tunnelling.} Suppose now that 1.40 eV is the height of the barrier itself, not an effective value at the applied field. A hole excited to an energy $u$ below the barrier top can tunnel through the remaining triangle of length $u/(qF)$, where $F$ is the field. With mass $m$, the semiclassical exponent is
\begin{equation}
\frac2\hbar\int_0^{u/qF}\!\!\sqrt{2m(u-qFs)}\,ds=b\,u^{3/2},\qquad b=\frac{4\sqrt{2m}}{3\hbar qF}.
\end{equation}
Weighting each energy with its Boltzmann factor, and counting energies above the top as transmitted, multiplies the emission rate by
\begin{equation}
\Gamma(T)=1+\frac1{kT}\int_0^E\exp\left(\frac{u}{kT}-b\,u^{3/2}\right)du .
\end{equation}
For $m$ equal to half the electron mass, $\Gamma=15.8$ at 466 K. The peak moves down to 427.6 K, a shift of $-39$ K. A factor in the rate acts like a factor in $\nu/\beta$, so the linear estimate is $-12.66\ \mathrm{K}\times\ln15.8=-35$ K; a constant factor of 15.8, treated without linearising, gives $-33$ K, and the dependence of $\Gamma$ on temperature, which grows on cooling, supplies the remaining 6 K. If the shifted peak is analysed with \eqref{peak} and $\nu=10^{13}$ s$^{-1}$, the inferred barrier is 1.28 eV. At 300 K the factor $\Gamma$ is about 460, so with a bare barrier of 1.40 eV the emission time of a thousand years found above would shrink to about two years at this field. These numbers depend strongly on the assumed mass, which is poorly known for holes in SiO$_2$. For 0.3, 1 and 3 electron masses the peak shift is about $-54$, $-26$ and $-16$ K, and the time at 300 K is about 0.15, 20 and 120 years. They also depend strongly on the field: at 2 MV/cm and half the electron mass the shift is about $-139$ K. The semiclassical factor has no prefactor; the exact transmission from a flat well through the same triangle changes the shift by about 1 K but raises $\Gamma$ at 300 K to about 700.

\paragraph{Spread of energies.} A Gaussian spread with a standard deviation of 0.05 eV widens the peak from 31.5 K to 50.6 K and moves it to 462.4 K.

\paragraph{Retrapping.} A hole that crosses a sheet with $N_t$ empty sites of capture cross-section $\sigma$ is caught with probability $\sigma N_t$, if this is small. With $\sigma=3\times10^{-14}$ cm$^2$ and $N_t=10^{12}$ cm$^{-2}$, $r\approx0.03$, and the peak rises by 0.3 K. For contrast, $r=100$ puts it at 519 K for full traps and at 532 K for 10\,\% filling.

\paragraph{Temperature-dependent prefactor.} If the prefactor grows as $T^2$, then $d\ln e/dT=E/(kT^2)+2/T$, and $E$ on the left of \eqref{peak} becomes $E+2kT_m$. With the prefactor equal to $\nu$ at the original peak, the new peak lies at 467.1 K, 0.7 K higher.

\paragraph{Charge and field.} The trapped sheet causes a field jump $qn_0/\varepsilon=0.14$ MV/cm for a relative permittivity of 3.9. The holes sit about $n_0^{-1/2}=18$ nm apart, farther than the few nanometres over which an emitted hole crosses the barrier, so the field at a trap is roughly the mean of $F_1$ and $F_2$ in \eqref{fields}. As the traps empty, this mean rises by the fraction $(L-2d)/(2L)=0.34$ of the jump, about 0.05 MV/cm. This is the average over randomly placed traps; since the spacing exceeds $d$, the value scatters from trap to trap by about a tenth of the jump. A larger effect would arise if the emptied centre were charged and attracted the hole. The potential energy $-q^2/(4\pi\varepsilon s)-qFs$ has its maximum at $s=\sqrt{q/(4\pi\varepsilon F)}$, where it equals $-\sqrt{q^3F/(\pi\varepsilon)}$, a lowering of 0.38 eV here with the static permittivity. If the hole escapes faster than the lattice can respond, the optical permittivity is the better choice; a relative value of 2.15 gives 0.52 eV. A centre that is neutral when empty has no such Coulomb term.

\paragraph{Tunnelling to the silicon and transit.} Through a constant barrier $E$, a hole at depth $s$ leaves at the rate $\nu e^{-2\kappa s}$ with $\kappa=\sqrt{2mE}/\hbar$. Setting this rate times the 1664 s of heating up to the peak equal to one gives $s=4.4$ nm. Traps nearer to the silicon would largely be lost from the thermal peak; the sheet at 8 nm is safe in this estimate. The transit to the gate, with a rough mobility of $10^{-5}$ cm$^2$/Vs, takes $4\times10^{-7}$ s, far less than 134 s. A single mobility is a crude description, since holes cross amorphous SiO$_2$ by dispersive hopping, which is much slower in its tail and at low temperature.

\paragraph{The real case.} An oxide of 50 nm belongs to thick-oxide devices; gate oxides of modern logic are far thinner, and at a few nanometres the tunnelling estimate above leaves no room for the present model. The attempt rate is of the order of a lattice vibration frequency. Real SiO$_2$ is amorphous, so a single sharp level is not to be expected: the 0.05 eV spread chosen here moves the peak by $-4$ K and widens it by 60\,\%, and a broader spread would widen it more. Field-assisted emission shifts it by about $-39$ K in the estimate above, which assumes half the electron mass and 1 MV/cm; a heavier mass gives less and a higher field much more. An energy read from a real oxide peak through \eqref{peak} is therefore an effective value that depends on the applied field and on the assumed $\nu$, and it can differ from the zero-field trap depth by a tenth of an electronvolt or more if the tunnelling mass is light (about 0.05 eV for three electron masses at this field). Two ramps do not remove this difference: in the tunnelling estimate \eqref{tworates} gives about 1.2 eV, because $\Gamma$ itself depends on temperature. The main computed values are collected in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
Largest peak error, four test traps: 2.0e-06 K
Barrier E: 1.40 eV; attempt rate: 1.0e+13 1/s
Heating rate: 0.10 K/s; start: 300 K
Oxide: 50 nm; trap depth from Si: 8 nm
Field: 1.0 MV/cm; area: 0.01 cm2
Trapped holes: 3.0e+11 1/cm2; sites: 1.0e+12 1/cm2
Peak temperature, simulated: 466.435 K
Peak temperature, formula: 466.435 K
x = E/(k Tm): 34.831
k Tm: 0.04019 eV
Emission rate at peak: 7.4674e-03 1/s
beta E/(k Tm^2): 7.4674e-03 1/s
Peak with 10 % initial filling: 466.435 K
Filled fraction at peak, simulated: 0.3879
Filled fraction at peak, formula: 0.3879
Geometric factor (L-d)/L: 0.84
Peak current: 1.169 pA
Collected charge: 403.7 pC
Full width at half maximum: 31.5 K
dTm/dE: 324.1 K/eV; dTm/dln(beta): 12.66 K
Peak at 1.0 K/s: 497.482 K
Barrier from the two peaks: 1.4000 eV
Barrier inferred if nu is taken 10x larger: 1.490 eV
Emission time at 300 K: 3.30e+10 s
Emission time at 398 K: 5.34e+04 s
Peak with T^2 prefactor: 467.11 K
Capture cross-section: 3.0e-14 cm2
Retrapping ratio r: 0.030
Peak shift by this retrapping: 0.288 K
Peak, r = 100, full traps: 519.0 K
Peak, r = 100, 10 % filled: 531.7 K
Barrier spread (standard deviation): 0.05 eV
Peak with spread: 462.4 K; width: 50.6 K
Tunnelling mass: 0.50 electron masses
Field-assisted rate gain at Tm: 15.8
Peak with field-assisted tunnelling: 427.6 K
Barrier inferred if this is ignored: 1.280 eV
Depth emptied by tunnelling to Si by Tm: 4.4 nm
Relative permittivity of oxide: 3.9
Field jump across trapped sheet: 0.139 MV/cm
Coulomb lowering if centre charged: 0.38 eV
Hole mobility: 1e-05 cm2/Vs; transit: 4.2e-07 s
Gate barrier: 3.1 eV; electron mass ratio: 0.42
log10 of tunnel leakage in A: -101
\end{verbatim}
